\section*{Divalent State Stabilisation and the Strength of the E=E Double Bond, part 1}

(Sections cited here and not found follow in the second part.)

\section{The bond-energy cycle}

Q: I am told that heavy group-14 elements form weak double bonds because their divalent fragments are stable. That sounds like a restatement of the observation. If $\mathrm{H_2E{=}EH_2}$ falls apart easily, then of course two $\mathrm{EH_2}$ are low in energy compared with it. Where is the explanation?

A: There is an explanation if the stability of $\mathrm{EH_2}$ can be measured on molecules that contain no double bond. Walsh's quantity does this. Take a tetravalent centre E and remove two hydrogen atoms from $\mathrm{EH_4}$, one after the other:
\begin{align}
\mathrm{EH_4}&\rightarrow\mathrm{EH_3}+\mathrm{H},\qquad \text{cost } D_1,\\
\mathrm{EH_3}&\rightarrow\mathrm{EH_2}+\mathrm{H},\qquad \text{cost } D_2 .
\end{align}
The divalent state stabilisation energy is
\begin{equation}
S=D_1-D_2 .
\label{eq:S}
\end{equation}
If every E--H bond cost the same, $S$ would vanish. If the second bond is cheaper than the first, $S$ is positive.

Q: Before you go on, which energies are these? Bond energies are quoted in several conventions.

A: I use electronic energies, with every species in its ground electronic state and at its own equilibrium geometry. A dissociation energy is products minus reactants, so it is positive for a bound molecule. I write $w_k$ for the energy of $\mathrm{EH}_k$, $W_k$ for that of $\mathrm{E_2H}_k$, and $w_{\mathrm H}$ for that of a hydrogen atom. Then
\begin{align}
D_1&=w_3+w_{\mathrm H}-w_4,\label{eq:D1}\\
D_2&=w_2+w_{\mathrm H}-w_3 .\label{eq:D2}
\end{align}
Zero-point energies may be added to every $w$ and $W$, or all of them may be replaced by enthalpies at one temperature. The algebra below uses nothing except that each species has one definite energy. What is not allowed is to mix conventions within one cycle.

Q: Subtract the two, then. I want to see what $S$ contains.

A: Subtracting \eqref{eq:D2} from \eqref{eq:D1}, the hydrogen atoms cancel and $w_3$ appears twice, because $\mathrm{EH_3}$ is the product of the first step and the reactant of the second:
\begin{align}
S&=(w_3+w_{\mathrm H}-w_4)-(w_2+w_{\mathrm H}-w_3)\nonumber\\
&=2w_3-w_4-w_2 .
\label{eq:Sw}
\end{align}
This is the energy released when two radicals disproportionate, $2\,\mathrm{EH_3}\rightarrow\mathrm{EH_4}+\mathrm{EH_2}$. A positive $S$ says that two trivalent centres would rather become one tetravalent and one divalent centre.

Q: So $S$ is not a property of $\mathrm{EH_2}$ alone. It could be large because $\mathrm{EH_3}$ is unusually unstable.

A: That is correct, and it will matter for how the final result may be read. The name gives the usual interpretation, while \eqref{eq:Sw} gives the content.

Q: Now the double bond. What do you claim is lowered, and compared with what?

A: The quantity in question is the energy needed to separate the molecule into two ground-state fragments,
\begin{equation}
\mathrm{H_2E{=}EH_2}\rightarrow 2\,\mathrm{EH_2},\qquad
D_{\mathrm{EE}}=2w_2-W_4 .
\label{eq:DEE}
\end{equation}
To call it lowered I need a reference, and the natural one is the sum of a $\sigma$ and a $\pi$ bond energy. The $\sigma$ part is taken from the single bond:
\begin{equation}
\mathrm{H_3E{-}EH_3}\rightarrow 2\,\mathrm{EH_3},\qquad
D_\sigma=2w_3-W_6 .
\label{eq:Dsigma}
\end{equation}

Q: The $\pi$ part is where I expect trouble. Nobody can break a $\pi$ bond and leave the $\sigma$ bond untouched.

A: It can be defined by hydrogen removal. Start from $\mathrm{E_2H_6}$ and take one hydrogen from each end:
\begin{align}
\mathrm{H_3E{-}EH_3}&\rightarrow\mathrm{H_3E{-}EH_2}+\mathrm{H},
& D_1'&=W_5+w_{\mathrm H}-W_6,\label{eq:D1p}\\
\mathrm{H_3E{-}EH_2}&\rightarrow\mathrm{H_2E{=}EH_2}+\mathrm{H},
& D_\beta&=W_4+w_{\mathrm H}-W_5 .\label{eq:Db}
\end{align}
In the second step the hydrogen comes from the $\mathrm{EH_3}$ end. As a reference, let a second removal without $\pi$ bonding cost as much as the first. This is a convention and need not hold exactly. The amount by which the actual second removal is cheaper is the thermochemical $\pi$ energy,
\begin{align}
D_\pi&=D_1'-D_\beta\nonumber\\
&=(W_5+w_{\mathrm H}-W_6)-(W_4+w_{\mathrm H}-W_5)\nonumber\\
&=2W_5-W_6-W_4 .
\label{eq:Dpi}
\end{align}

Q: Another person could use the barrier to rotation about the double bond as the $\pi$ energy. Does your result survive?

A: It survives in a changed form. If that person's value is $B$, then $D_\pi=B+(D_\pi-B)$, and the difference $D_\pi-B$ has to be carried as an extra term. The statement that the lowering is $2S$ refers to the reference built from \eqref{eq:Dsigma} and \eqref{eq:Dpi}. With another reference the same $D_{\mathrm{EE}}$ is divided differently.

Q: Very well. Derive the relation, and do not use a drawing of orbitals as an argument.

A: No orbitals are needed. I go from $\mathrm{E_2H_6}$ to $2\,\mathrm{EH_2}+2\,\mathrm{H}$ by two routes. On the first route the hydrogens leave first and the double bond is broken afterwards. The cost is
\begin{align}
C_{\mathrm I}&=D_1'+D_\beta+D_{\mathrm{EE}}\nonumber\\
&=2D_1'-D_\pi+D_{\mathrm{EE}},
\label{eq:routeI}
\end{align}
where $D_\beta=D_1'-D_\pi$ was inserted from the definition of $D_\pi$. On the second route the single bond is broken first, and each of the two $\mathrm{EH_3}$ then loses one hydrogen:
\begin{equation}
C_{\mathrm{II}}=D_\sigma+2D_2 .
\label{eq:routeII}
\end{equation}
Both routes have the same initial and final species, so $C_{\mathrm I}=C_{\mathrm{II}}$. Solving for $D_{\mathrm{EE}}$,
\begin{equation}
D_{\mathrm{EE}}=D_\sigma+D_\pi-2\,(D_1'-D_2) .
\label{eq:almost}
\end{equation}

Q: That is not Walsh's quantity. The bracket holds the first E--H bond of $\mathrm{E_2H_6}$, whereas your $S$ was defined with the first bond of $\mathrm{EH_4}$.

A: Yes, and the difference has to be kept. Define the non-transferability of the E--H bond energy by
\begin{equation}
\delta=D_1-D_1' .
\label{eq:delta}
\end{equation}
It is the amount by which the E--H bond is weakened when one hydrogen neighbour is replaced by an $\mathrm{EH_3}$ group. Then
\begin{equation}
D_1'-D_2=(D_1-\delta)-D_2=S-\delta,
\end{equation}
and \eqref{eq:almost} becomes
\begin{equation}
D_{\mathrm{EE}}=D_\sigma+D_\pi-2S+2\delta .
\label{eq:main}
\end{equation}
This is an identity. The familiar statement, that the double bond is weaker than $D_\sigma+D_\pi$ by $2S$, follows when $|\delta|$ is small compared with $|S|$.

Q: You were free to choose the pieces. Perhaps with a little ingenuity the factor could have come out as one.

A: With these pieces it could not. Suppose $D_{\mathrm{EE}}=aD_\sigma+bD_\pi+cS+f\delta$ with unknown numbers. From \eqref{eq:D1}, \eqref{eq:D1p} and \eqref{eq:delta},
\begin{align}
\delta&=(w_3+w_{\mathrm H}-w_4)-(W_5+w_{\mathrm H}-W_6)\nonumber\\
&=w_3-w_4-W_5+W_6 .
\label{eq:deltaw}
\end{align}
The relation must hold whatever the element, so the coefficient of each species must match that in $2w_2-W_4$:
\begin{align}
w_2:&\quad -c=2, & W_4:&\quad -b=-1,\nonumber\\
W_5:&\quad 2b-f=0, & W_6:&\quad -a-b+f=0,\nonumber\\
w_3:&\quad 2a+2c+f=0, & w_4:&\quad -c-f=0 .
\label{eq:match}
\end{align}
The first four conditions give $c=-2$, $b=1$, $f=2$ and $a=1$. The last two are then satisfied, since $2-4+2=0$ and $2-2=0$. If $\delta$ is left out, $f=0$, and the $W_5$ condition demands $b=0$ while the $W_4$ condition demands $b=1$. The cycle does not close without $\delta$.

Q: What does the factor two mean physically?

A: Two divalent centres are released, and each of them gains its stabilisation on leaving. The condition $-c=2$ says the same: $S$ contains $w_2$ once, with a minus sign, and the dissociation produces $\mathrm{EH_2}$ twice.

Q: An identity does not establish a cause. Equation \eqref{eq:main} would hold even if the stability of $\mathrm{EH_2}$ had nothing to do with the matter.

A: Then ask what happens when one energy is changed and the others are held fixed. Lower the free fragment, $w_2\rightarrow w_2-\lambda$. By \eqref{eq:Dsigma}, \eqref{eq:Dpi} and \eqref{eq:deltaw}, neither $D_\sigma$ nor $D_\pi$ nor $\delta$ contains $w_2$, so they stay as they are. By \eqref{eq:Sw} and \eqref{eq:DEE},
\begin{equation}
S\rightarrow S+\lambda,\qquad D_{\mathrm{EE}}\rightarrow D_{\mathrm{EE}}-2\lambda .
\label{eq:lambda}
\end{equation}
This is the precise sense in which stabilising the divalent state weakens the double bond by twice the stabilisation.

Q: Now my earlier worry. Raise the radical instead, $w_3\rightarrow w_3+\eta$. Your $S$ grows by $2\eta$. Does the double bond weaken by $4\eta$?

A: It does not change at all, because $\mathrm{EH_3}$ takes no part in reaction \eqref{eq:DEE}. The identity shows how the terms compensate. The single bond gains $2\eta$ in $D_\sigma$, and $\delta$ gains $\eta$ through $D_1$, so that
\begin{equation}
\Delta D_{\mathrm{EE}}=2\eta-2(2\eta)+2\eta=0 .
\label{eq:eta}
\end{equation}
A large $S$ that comes from an unstable radical therefore does not weaken the double bond. One must look at $D_\sigma$ and $\delta$ as well before blaming the divalent state.

Q: Is $S$ positive by some general principle?

A: The cycle supplies no such principle. Nothing in \eqref{eq:Sw} fixes its sign. If the second bond costs more than the first, $S<0$ and the term $-2S$ strengthens the double bond relative to $D_\sigma+D_\pi$. In the opposite extreme, \eqref{eq:main} gives $D_{\mathrm{EE}}<0$ when
\begin{equation}
2S>D_\sigma+D_\pi+2\delta .
\label{eq:unbound}
\end{equation}
The structure used for $W_4$ then lies above two separated fragments. It may still be a local minimum behind a barrier, about which the cycle says nothing.

Q: Heavy double bonds are often not planar. Which structure is $W_4$?

A: Any structure may be used, provided the same one enters $D_\pi$ and $D_{\mathrm{EE}}$. Suppose bending lowers the molecule by $b_0$ below the planar form, $W_4\rightarrow W_4-b_0$. By \eqref{eq:Dpi} $D_\pi$ rises by $b_0$, and by \eqref{eq:DEE} $D_{\mathrm{EE}}$ rises by $b_0$. The identity is kept, but $D_\pi$ then includes the gain from bending. Even for a planar molecule, $D_\pi$ is a thermochemical quantity and not a pure measure of sideways $p$--$p$ overlap: in the model of the next section it changes with the orbital gap although the $p$--$p$ hopping is fixed.

Q: I have also seen the weakness of these bonds explained by the singlet--triplet gap of $\mathrm{EH_2}$. Do you subtract that too?

A: Subtracting both would count it twice. Let $w_2^{\mathrm S}$ and $w_2^{\mathrm T}$ be the energies of the lowest singlet and triplet, and
\begin{equation}
G=w_2^{\mathrm T}-w_2^{\mathrm S} .
\label{eq:G}
\end{equation}
Suppose the singlet is the ground state, $G>0$, so that $w_2=w_2^{\mathrm T}-G$. Inserting this in \eqref{eq:Sw},
\begin{align}
S&=2w_3-w_4-w_2^{\mathrm T}+G\nonumber\\
&=S_{\mathrm T}+G,\qquad S_{\mathrm T}=2w_3-w_4-w_2^{\mathrm T} .
\label{eq:split}
\end{align}
Hence $-2S=-2S_{\mathrm T}-2G$, and the gap is already inside $S$. If one prefers to dissociate into two triplets, the cost is $2w_2^{\mathrm T}-W_4=D_{\mathrm{EE}}+2G$, and \eqref{eq:main} with \eqref{eq:split} gives
\begin{equation}
D_{\mathrm{EE}}+2G=D_\sigma+D_\pi-2S_{\mathrm T}+2\delta .
\label{eq:triplet}
\end{equation}
The triplet has one electron in each of two orbitals and is ready to form two bonds. The two descriptions agree term by term once it is said to which fragments the molecule dissociates. If the triplet is the ground state, $S=S_{\mathrm T}$ and no term in $G$ appears.

Q: Suppose I compute all seven energies with a relativistic density functional and find that \eqref{eq:main} is satisfied to the last digit. Have I validated the functional?

A: You have validated your bookkeeping. The identity holds for any set of seven numbers, right or wrong. What such a calculation can tell you is the size of each term. Errors of the functional enter each term separately. An error $\epsilon$ in $w_2$ alone, for example from a poor singlet--triplet balance, shifts $S$ by $-\epsilon$ and $D_{\mathrm{EE}}$ by $2\epsilon$, as \eqref{eq:lambda} shows with $\lambda=-\epsilon$. Spin--orbit coupling changes nothing in the argument if it is included in all species. The labels singlet and triplet in \eqref{eq:split} then become approximate, while \eqref{eq:main} keeps its form.

\section{A model lone pair and its numbers}

Q: Remind me of the symbols, and then show me a case in which the terms have values.

A: For a tetravalent centre E, $w_k$ is the energy of $\mathrm{EH}_k$ and $W_4$ that of $\mathrm{H_2E{=}EH_2}$. The first and second E--H bonds of $\mathrm{EH_4}$ cost $D_1$ and $D_2$, and $S=D_1-D_2=2w_3-w_4-w_2$. The first E--H bond of $\mathrm{E_2H_6}$ costs $D_1'$, the next one, at the other end, costs $D_\beta$, and $D_\pi=D_1'-D_\beta$. The E--E single bond costs $D_\sigma$, and $\delta=D_1-D_1'$. The double bond obeys
\begin{equation}
D_{\mathrm{EE}}=2w_2-W_4=D_\sigma+D_\pi-2S+2\delta .
\label{eq:recall}
\end{equation}
The triplet of $\mathrm{EH_2}$ lies $G$ above the singlet, and for $G>0$ we have $S=S_{\mathrm T}+G$, where $S_{\mathrm T}$ refers to the triplet. To give these terms values I use a model with round parameters, which stands for no particular element. Each E has two active orbitals, an $s$-rich one and a $p$ orbital, separated by a gap of $2.0$ eV. The on-site repulsion is $4.0$ eV and the exchange $0.4$ eV. The hoppings are $2.8$ eV for E--H, $2.5$ eV for the E--E $\sigma$ bond and $1.8$ eV for the $\pi$ bond. The other two E--H bonds on each E are spectators. Diagonalising the model for every species gives $D_\sigma=3.3745$, $D_\pi=1.8460$, $S=0.7584$ and $\delta=0.0130$ eV, so that
\begin{equation}
D_{\mathrm{EE}}=3.3745+1.8460-1.5168+0.0260=3.7297\ \mathrm{eV},
\end{equation}
which is also the value of $2w_2-W_4$. The singlet is the ground state of $\mathrm{EH_2}$, with $G=0.8396$ eV and $S_{\mathrm T}=-0.0812$ eV. When the gap is widened from $0.5$ to $2.5$ eV at fixed hoppings, $D_\pi$ falls from $2.3513$ to $1.4977$ eV.

The cycle has shown that $D_{\mathrm{EE}}=D_\sigma+D_\pi-2S+2\delta$ is an identity, and that lowering the free $\mathrm{EH_2}$ alone weakens the double bond by twice that lowering.
